# Tunnelling splitting of the two-site Holstein model at Huang-Rhys factor one: a numerical check

```python
"""Two-site Holstein model with one carrier.

Result under test: the splitting Delta of the two lowest levels obeys
Delta/(2 t) -> exp(-S) when u = t/(hbar omega) -> 0 at fixed S.
t: transfer integral; hbar omega: mode quantum; S = g^2: Huang-Rhys factor
of ONE site (its relaxation energy is S hbar omega).
Energies are in units of hbar omega unless a name ends in _meV.
The second part treats a hole on a molecular pair, with rough parameters,
and sizes effects that the model leaves out.
"""
import numpy as np
from math import factorial, sqrt, exp, pi, tanh
from scipy.integrate import quad
from scipy import constants as const


def ladder(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)


def full_levels(u, S, size=16):
    """Lowest levels of the original model, both site modes kept."""
    b, one = ladder(size), np.eye(size)
    x, num = b + b.T, b.T @ b
    site1, site2 = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
    hop = np.array([[0.0, 1.0], [1.0, 0.0]])
    h = -u * np.kron(hop, np.eye(size * size))
    h += np.kron(np.eye(2), np.kron(num, one) + np.kron(one, num))
    h += sqrt(S) * np.kron(site1, np.kron(x, one))
    h += sqrt(S) * np.kron(site2, np.kron(one, x))
    return np.linalg.eigvalsh(h)[:4]


def sector_matrix(u, S, parity, size=40):
    """Difference mode and carrier in one parity sector."""
    b = ladder(size)
    n = np.arange(size)
    return np.diag(n - parity * u * (-1.0) ** n) + sqrt(S / 2) * (b + b.T)


def sector_ground(u, S, parity):
    return np.linalg.eigvalsh(sector_matrix(u, S, parity))[0]


def splitting(u, S):
    return sector_ground(u, S, -1) - sector_ground(u, S, +1)


def parity_elements(S, size=25):
    """Phonon parity between displaced number states, explicit sum."""
    a = sqrt(2 * S)
    m = np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            total = sum((-1) ** k * a ** (i + j - 2 * k)
                        / (factorial(k) * factorial(i - k) * factorial(j - k))
                        for k in range(min(i, j) + 1))
            m[i, j] = exp(-S) * sqrt(factorial(i) * factorial(j)) * total
    return m


def site_overlap(S, stiffness=1.0):
    """Overlap of neutral and displaced charged-site ground states."""
    shift = sqrt(2 * S)

    def integrand(x):
        neutral = pi ** -0.25 * exp(-x * x / 2)
        charged = (stiffness / pi) ** 0.25 * exp(-stiffness * (x - shift) ** 2 / 2)
        return neutral * charged
    return quad(integrand, -12, 12, epsabs=1e-12, limit=200)[0]


def detuned_pair(u, S, detuning, size=40):
    """Gap and ground-state weight on site 2, raised by the detuning."""
    b = ladder(size)
    h = np.kron(np.diag([1.0, -1.0]), sqrt(S / 2) * (b + b.T))
    h += np.kron(np.eye(2), b.T @ b)
    h += np.kron(np.array([[0.0, -u], [-u, detuning]]), np.eye(size))
    values, vectors = np.linalg.eigh(h)
    return values[1] - values[0], float(np.sum(vectors[size:, 0] ** 2))


S = 1.0
limit = exp(-S)

# Overlap from the wave functions themselves
one_site = site_overlap(S)
assert abs(one_site - exp(-S / 2)) < 1e-9
assert abs(one_site ** 2 - limit) < 1e-9

# Parity elements against numerically obtained displaced states
M = parity_elements(S)
vec = np.linalg.eigh(sector_matrix(0.0, S, 1))[1]
numeric_M = vec.T @ np.diag((-1.0) ** np.arange(40)) @ vec
assert np.allclose(np.abs(numeric_M[:7, :7]), np.abs(M[:7, :7]), atol=1e-9)

# Full model against sectors, rigorous bound and level order
print("Huang-Rhys factor per site S =", S)
print(f"one-site overlap (quadrature) = {one_site:.6f}")
print(f"two-site overlap (quadrature) = {one_site**2:.6f}")
print(f"exp(-S) = {limit:.6f}")
print("t/(hbar omega), Delta/(2t) full model, minus exp(-S), bound:")
deviations = []
for u in (0.4, 0.2, 0.1, 0.03, 0.01, 0.001):
    levels = full_levels(u, S)
    pair = [sector_ground(u, S, p) - S / 2 for p in (1, -1)]
    assert np.allclose(levels[:2], pair, atol=1e-9)
    assert levels[2] >= -S + 1 - u - 1e-9
    level_bound = u ** 2 * (1 - limit ** 2) / (1 - 2 * u)
    for p, energy in zip((1, -1), pair):
        lowering = -S - p * u * limit - energy
        assert -1e-11 <= lowering <= level_bound + 1e-11
    ratio = (levels[1] - levels[0]) / (2 * u)
    ratio_bound = level_bound / (2 * u)
    assert abs(ratio - limit) <= ratio_bound
    deviations.append(abs(ratio - limit))
    print(f"  {u:6.3f}  {ratio:.7f}  {ratio - limit:+.2e}  {ratio_bound:.2e}")
assert deviations[-1] < 1e-6

# The exponent at other coupling strengths
print("S, Delta/(2t) at t/(hbar omega)=0.001, exp(-S):")
for other_S in (0.5, 2.0):
    lev = full_levels(0.001, other_S, size=20)
    other_ratio = (lev[1] - lev[0]) / 0.002
    assert abs(other_ratio - exp(-other_S)) < 1e-5
    print(f"  {other_S:.1f}  {other_ratio:.6f}  {exp(-other_S):.6f}")

# Rate of approach and common second-order shift
w, inner = M[1:, 0], M[1:, 1:]
n = np.arange(1, len(M))
B = (w / n) @ inner @ (w / n) - limit * np.sum((w / n) ** 2)
curv = [(splitting(u, S) / (2 * u) - limit) / u ** 2 for u in (0.01, 0.02)]
B_numeric = (4 * curv[0] - curv[1]) / 3
assert abs(B - B_numeric) < 1e-5
shift = -exp(-2 * S) * sum((2 * S) ** k / (k * factorial(k)) for k in range(1, 40))
mean = (sector_ground(0.01, S, 1) + sector_ground(0.01, S, -1)) / 2 + S / 2
assert abs(mean / 1e-4 - shift) < 1e-3
print(f"B from sums = {B:.5f}; from eigenvalues = {B_numeric:.5f}")
print(f"common shift/(hbar omega u^2): sum {shift:.5f}, levels {mean/1e-4:.5f}")

# Molecular pair, rough typical inputs
quantum_meV, t_meV, T = 160.0, 5.0, 300.0
disorder_meV, slow_meV = 100.0, 20.0
field_MV_cm, spacing_nm = 0.1, 1.0
t_spread, softening = 0.5, 0.05
u = t_meV / quantum_meV
levels = full_levels(u, S)
delta_meV = (levels[1] - levels[0]) * quantum_meV
simple_meV = 2 * t_meV * limit
estimate_meV = 2 * t_meV * (limit + B * u ** 2)
assert abs(delta_meV - estimate_meV) < 1e-4
delta_THz = delta_meV * 1e-3 * const.e / const.h / 1e12
print(f"mode quantum = {quantum_meV:.0f} meV; t = {t_meV:.1f} meV")
print(f"t/(hbar omega) = {u:.5f}; relaxation energy = {S*quantum_meV:.0f} meV")
print(f"bare splitting 2t = {2*t_meV:.2f} meV")
print(f"2t exp(-1) = {simple_meV:.5f} meV")
print(f"with B term = {estimate_meV:.5f} meV")
print(f"Delta, full diagonalization = {delta_meV:.5f} meV")
print(f"Delta/h = {delta_THz:.3f} THz")
print(f"relative error of 2t exp(-1) = {100*(simple_meV/delta_meV-1):.4f} %")

# Static disorder: independent site energies
detuning_meV = sqrt(2) * disorder_meV
gap, weight = detuned_pair(u, S, detuning_meV / quantum_meV)
weight_sum = t_meV ** 2 * sum(
    exp(-2 * S) * (2 * S) ** k / factorial(k)
    / (detuning_meV + k * quantum_meV) ** 2 for k in range(40))
assert abs(weight / weight_sum - 1) < 0.01
print(f"site disorder = {disorder_meV:.0f} meV; rms detuning = {detuning_meV:.1f} meV")
print(f"  gap at that detuning = {gap*quantum_meV:.2f} meV")
print(f"  weight on higher site: levels {weight:.3e}, sum {weight_sum:.3e}")

# Applied field along the pair
field_meV = field_MV_cm * 1e8 * spacing_nm * 1e-9 * 1e3
gap, weight = detuned_pair(u, S, field_meV / quantum_meV)
two_level = sqrt(field_meV ** 2 + delta_meV ** 2)
assert abs(gap * quantum_meV / two_level - 1) < 0.01
print(f"field {field_MV_cm} MV/cm over {spacing_nm} nm: detuning {field_meV:.1f} meV")
print(f"  gap: levels {gap*quantum_meV:.3f} meV, two-level {two_level:.3f} meV")
print(f"  weight on higher site = {weight:.4f}")

# Slow classical modes: spread of the gap between two shifted parabolas
kT_meV = const.k * T / const.e * 1e3
distance = sqrt(2 * slow_meV)
width = sqrt(kT_meV)


def moment(power):
    def integrand(q):
        difference = (q - distance) ** 2 / 2 - q ** 2 / 2
        return difference ** power * exp(-q * q / (2 * kT_meV))
    return quad(integrand, -10 * width, 10 * width)[0]


norm = moment(0)
spread = sqrt(moment(2) / norm - (moment(1) / norm) ** 2)
assert abs(spread / sqrt(2 * slow_meV * kT_meV) - 1) < 1e-6
print(f"T = {T:.0f} K; kT = {kT_meV:.2f} meV; Delta/kT = {delta_meV/kT_meV:.3f}")
print(f"slow reorganization {slow_meV:.0f} meV: gap spread = {spread:.1f} meV")

# Thermal mean of the overlap in the fast mode
boltzmann = np.exp(-np.arange(len(M)) * quantum_meV / kT_meV)
signs = (-1.0) ** np.arange(len(M))
thermal = np.sum(boltzmann * signs * np.diag(M)) / np.sum(boltzmann)
thermal_formula = exp(-S / tanh(quantum_meV / (2 * kT_meV)))
assert abs(thermal - thermal_formula) < 1e-9
print(f"thermal mean overlap: {thermal:.5f} (zero temperature {limit:.5f})")

# Fluctuating transfer integral and softer mode on the charged molecule
low, high = [splitting(u * (1 + s * t_spread), S) * quantum_meV for s in (-1, 1)]
soft = site_overlap(S, 1 - softening) ** 2
print(f"t changed by -/+{100*t_spread:.0f} %: Delta = {low:.3f} / {high:.3f} meV")
print(f"charged mode {100*softening:.0f} % softer, same shift: overlap = {soft:.5f}")
print("done: every assertion held")
```

Running it gives:

```
Huang-Rhys factor per site S = 1.0
one-site overlap (quadrature) = 0.606531
two-site overlap (quadrature) = 0.367879
exp(-S) = 0.367879
t/(hbar omega), Delta/(2t) full model, minus exp(-S), bound:
   0.400  0.3446979  -2.32e-02  8.65e-01
   0.200  0.3615534  -6.33e-03  1.44e-01
   0.100  0.3662602  -1.62e-03  5.40e-02
   0.030  0.3677326  -1.47e-04  1.38e-02
   0.010  0.3678631  -1.63e-05  4.41e-03
   0.001  0.3678793  -1.63e-07  4.33e-04
S, Delta/(2t) at t/(hbar omega)=0.001, exp(-S):
  0.5  0.606530  0.606531
  2.0  0.135335  0.135335
B from sums = -0.16323; from eigenvalues = -0.16323
common shift/(hbar omega u^2): sum -0.49856, levels -0.49855
mode quantum = 160 meV; t = 5.0 meV
t/(hbar omega) = 0.03125; relaxation energy = 160 meV
bare splitting 2t = 10.00 meV
2t exp(-1) = 3.67879 meV
with B term = 3.67720 meV
Delta, full diagonalization = 3.67720 meV
Delta/h = 0.889 THz
relative error of 2t exp(-1) = 0.0433 %
site disorder = 100 meV; rms detuning = 141.4 meV
  gap at that detuning = 141.10 meV
  weight on higher site: levels 2.920e-04, sum 2.921e-04
field 0.1 MV/cm over 1.0 nm: detuning 10.0 meV
  gap: levels 10.648 meV, two-level 10.655 meV
  weight on higher site = 0.0311
T = 300 K; kT = 25.85 meV; Delta/kT = 0.142
slow reorganization 20 meV: gap spread = 32.2 meV
thermal mean overlap: 0.36637 (zero temperature 0.36788)
t changed by -/+50 %: Delta = 1.839 / 5.513 meV
charged mode 5 % softer, same shift: overlap = 0.37731
done: every assertion held
```
